# Why silicon etching in CF4/O2 peaks below the fluorine-density maximum: a numerical check

```python
"""
Result under test: in a CF4/O2 plasma the silicon etch rate R peaks at a lower
O2 feed fraction x than the F-atom density, because O atoms block surface sites:
  1/R = 1/(a GF) + 1/(e GF + Jf) + b GO / (a GF (c GF + J)).
GF, GO : thermal fluxes of F and O atoms (cm^-2 s^-1)
a, b   : capture probability of F, O on a vacant site
e, c   : probability per F impact of removing silicon / adsorbed oxygen
J, Jf  : ion-driven removal of oxygen / of fluorinated silicon (cm^-2 s^-1)
Without Jf: R = R_clean (1-theta), theta = K U/(1+K U),
  U = GO/(GF+J/c), K = b/(c(1+a/e)).
Gas model: CF4 -> CF3+F, O2 -> 2 O, CF3+F -> CF4, CF3+O -> COF2+F, losses.
Volume densities are in cm^-3, the surface site density is in cm^-2,
and all frequencies are in s^-1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

pressure_torr, temperature = 0.5, 300.0
N = pressure_torr * const.torr / (const.k * temperature) * 1e-6
lattice_cm = const.physical_constants["lattice parameter of silicon"][0] * 100
silicon_density = 8 / lattice_cm**3
site_density = 2 / lattice_cm**2          # atoms per area of a (001) plane

GAS = dict(kA=0.25, kM=1.0, kr=1e-11, ko=3e-11, nuC=20.0, nuF=10.0, nuO=10.0)
SURF = dict(a=0.5, b=0.02, e=5e-4, c=1e-5, J=5e13, Jf=0.0, bC=0.0)


def mean_speed(mass_u):
    mass = mass_u * const.atomic_mass
    return 100 * np.sqrt(8 * const.k * temperature / (np.pi * mass))


vF, vO, vC = mean_speed(18.998), mean_speed(15.999), mean_speed(69.006)


def radicals(x, p=GAS, cf4=None, o2=None, extra_loss=0.0, extra_source=0.0):
    """Steady CF3, F and O densities from the reduced balances."""
    cf4 = N * (1 - x) if cf4 is None else cf4
    o2 = N * x if o2 is None else o2
    source_C, source_O = p["kA"] * cf4, 2 * p["kM"] * o2
    loss_F = p["nuF"] + extra_loss

    def fluorine(O):
        open_loss = p["nuC"] + p["ko"] * O
        quad = loss_F * p["kr"]
        lin = loss_F * open_loss - extra_source * p["kr"]
        rhs = source_C * (2 * p["ko"] * O + p["nuC"]) + extra_source * open_loss
        return 2 * rhs / (lin + (lin * lin + 4 * quad * rhs) ** 0.5)

    def oxygen_balance(O):
        total = p["nuC"] + p["kr"] * fluorine(O) + p["ko"] * O
        return p["nuO"] * O + source_C * p["ko"] * O / total - source_O

    O = brentq(oxygen_balance, 0.0, source_O / p["nuO"] * (1 + 1e-9) + 1.0,
               xtol=1e-4, rtol=1e-14)
    F = fluorine(O)
    C = source_C / (p["nuC"] + p["kr"] * F + p["ko"] * O)
    return C, F, O


def etch_flux(C, F, O, s=SURF):
    """Silicon atoms removed per cm^2 and s, closed form."""
    GF, GO, GC = F * vF / 4, O * vO / 4, C * vC / 4
    blocker = s["b"] * GO + s["bC"] * GC
    return 1 / (1 / (s["a"] * GF) + 1 / (s["e"] * GF + s["Jf"])
                + blocker / (s["a"] * GF * (s["c"] * GF + s["J"])))


def peak(function):
    grid = np.linspace(0, 0.98, 99)
    i = int(np.argmax([function(x) for x in grid]))
    low, high = grid[max(i - 1, 0)], grid[min(i + 1, 98)]
    scale = function(grid[i])
    return minimize_scalar(lambda x: -function(x) / scale, bounds=(low, high),
                           method="bounded", options={"xatol": 1e-9}).x


def F_of(x, p=GAS):
    return radicals(x, p)[1]


def R_of(x, p=GAS, s=SURF):
    return etch_flux(*radicals(x, p), s)


def KU_of(x, s=SURF):
    C, F, O = radicals(x)
    K = s["b"] / (s["c"] * (1 + s["a"] / s["e"]))
    return K * (O * vO / 4) / (F * vF / 4 + s["J"] / s["c"])


def slope(function, x, h=1e-4):
    return (function(x + h) - function(x - h)) / (2 * h)


# Gas: integrate the time-dependent balances from an empty radical population.
for x in (0.03, 0.12, 0.25, 0.6):
    def gas_rates(t, y, x=x):
        C, F, O = y * N
        p = GAS
        made = p["kA"] * N * (1 - x)
        recombine, scavenge = p["kr"] * C * F, p["ko"] * C * O
        return np.array([made - recombine - scavenge - p["nuC"] * C,
                         made + scavenge - recombine - p["nuF"] * F,
                         2 * p["kM"] * N * x - scavenge - p["nuO"] * O]) / N
    run = solve_ivp(gas_rates, (0, 10), np.zeros(3), method="Radau",
                    rtol=1e-9, atol=1e-14)
    assert run.success
    assert np.allclose(run.y[:, -1] * N, radicals(x), rtol=1e-5)


def propagated_surface(F, O, s):
    """Start fully oxidized, propagate site populations for a long time."""
    GF, GO = F * vF / 4, O * vO / 4
    take_F, take_O = s["a"] * GF, s["b"] * GO
    free_F, free_O = s["e"] * GF + s["Jf"], s["c"] * GF + s["J"]
    generator = np.array([[-take_F - take_O, free_F, free_O],
                          [take_F, -free_F, 0], [take_O, 0, -free_O]])
    sites = expm(generator / site_density * 400) @ np.array([0, 0, 1.0])
    return sites, free_F * sites[1]


ION = dict(SURF, Jf=5e14)
for x in (0.0, 0.05, 0.12, 0.3, 0.7):
    C, F, O = radicals(x)
    for s in (SURF, ION):
        sites, rate = propagated_surface(F, O, s)
        assert abs(rate / etch_flux(C, F, O, s) - 1) < 1e-5
    sites, rate = propagated_surface(F, O, SURF)
    assert abs(sites[2] - KU_of(x) / (1 + KU_of(x))) < 1e-6

# Peaks, monotonic oxygen density and the local slope conditions.
xF, xR = peak(F_of), peak(R_of)
assert 0.01 < xR < xF - 0.001
grid = np.linspace(0, 0.99, 200)
assert np.all(np.diff([radicals(x)[2] for x in grid]) > 0)


def log_F(x):
    return np.log(F_of(x))


def log_R_propagated(x):
    C, F, O = radicals(x)
    return np.log(propagated_surface(F, O, SURF)[1])


slope_R_at_F = slope(log_R_propagated, xF, 1e-3)
slope_formula = -slope(KU_of, xF) / (1 + KU_of(xF))
assert slope_R_at_F < 0 and abs(slope_R_at_F / slope_formula - 1) < 1e-3
gain = slope(log_F, xR)
penalty = slope(KU_of, xR) / (1 + KU_of(xR))
assert abs(gain / penalty - 1) < 1e-3

# Weak-blocking displacement law against a direct peak search.
h = 1e-3
curvature = (log_F(xF + h) - 2 * log_F(xF) + log_F(xF - h)) / h**2
linear_shift = -slope(KU_of, xF) / abs(curvature)
weak = 1e-3
weak_shift = peak(lambda x: R_of(x, s=dict(SURF, b=weak * SURF["b"]))) - xF
assert abs(weak_shift / (weak * linear_shift) - 1) < 0.03

# Causes: remove oxygen capture, freeze the O density, remove scavenging.
x_no_block = peak(lambda x: R_of(x, s=dict(SURF, b=0.0)))
O_frozen = radicals(xF)[2]
x_frozen = peak(lambda x: etch_flux(0.0, F_of(x), O_frozen))
assert abs(x_no_block - xF) < 1e-5 and abs(x_frozen - xF) < 1e-5
no_scavenging = [F_of(x, dict(GAS, ko=0.0)) for x in grid]
assert np.all(np.diff(no_scavenging) < 0)

# Condition for the etch rate to rise when the first oxygen is added.
h = 1e-7
initial_gain = (log_F(h) - log_F(0.0)) / h
initial_penalty = KU_of(h) / h
b_critical = SURF["b"] * initial_gain / initial_penalty
for factor, sign in ((0.95, 1), (1.05, -1)):
    s = dict(SURF, b=factor * b_critical)
    assert sign * (R_of(h, s=s) - R_of(0.0, s=s)) > 0

# Ordering for randomly changed gas and surface parameters.
# Some draws put a above unity, outside its range as a probability.
rng = np.random.default_rng(4)
cases = 0
for trial in range(40):
    p = {k: v * 3 ** rng.uniform(-1, 1) for k, v in GAS.items()}
    s = {k: v * 3 ** rng.uniform(-1, 1) for k, v in ION.items()}
    top = peak(lambda x: F_of(x, p))
    if not 0.01 < top < 0.95:
        continue
    cases += 1
    assert R_of(top - 1e-4, p, s) > R_of(top + 1e-4, p, s)
    beyond = np.linspace(top + 1e-3, 0.99, 40)
    assert max(R_of(x, p, s) for x in beyond) < R_of(top, p, s)
assert cases >= 20

# Larger model: feed depletion, COF2 dissociation and F consumed by silicon.
pump, cof2_dissociation, area_per_volume = 5.0, 0.25, 0.05


def full_gas(x, s=SURF):
    cf4, o2, load, source = N * (1 - x), N * x, 0.0, 0.0
    for iteration in range(200):
        C, F, O = radicals(x, GAS, cf4, o2, load, source)
        new = np.array([
            (pump * N * (1 - x) + GAS["kr"] * C * F) / (pump + GAS["kA"]),
            (pump * N * x + (GAS["nuO"] - pump) * O / 2) / (pump + GAS["kM"]),
            4 * etch_flux(C, F, O, s) * area_per_volume / F,
            cof2_dissociation * GAS["ko"] * C * O / (pump + cof2_dissociation)])
        change = np.abs(new - [cf4, o2, load, source])
        cf4, o2, load, source = new
        if np.all(change <= 1e-11 * np.array([N, N, GAS["nuF"], N])):
            return C, F, O, cf4, o2, load
    raise RuntimeError("larger gas model did not converge")


CARBON = dict(SURF, bC=0.1)
ALL = dict(SURF, bC=0.1, Jf=5e14)
x_carbon = peak(lambda x: R_of(x, s=CARBON))
x_ion = peak(lambda x: R_of(x, s=ION))
xF_full = peak(lambda x: full_gas(x)[1])
xR_full = peak(lambda x: etch_flux(*full_gas(x)[:3]))
xF_all = peak(lambda x: full_gas(x, ALL)[1])
xR_all = peak(lambda x: etch_flux(*full_gas(x, ALL)[:3], ALL))
assert x_carbon < xF and x_ion < xF
assert xR_full < xF_full and xR_all < xF_all
x_half = peak(lambda x: R_of(x, s=dict(SURF, b=SURF["b"] / 2)))
x_double = peak(lambda x: R_of(x, s=dict(SURF, b=SURF["b"] * 2)))
assert x_double < xR < x_half < xF

to_nm_min = 1e7 * 60 / silicon_density
C, F, O = radicals(xR)
GF, GO = F * vF / 4, O * vO / 4
sites, rate = propagated_surface(F, O, SURF)
K = SURF["b"] / (SURF["c"] * (1 + SURF["a"] / SURF["e"]))
print(f"pressure {pressure_torr} Torr, gas temperature {temperature:.0f} K")
print(f"total gas density N = {N:.3e} cm^-3")
print(f"dissociation: CF4 {GAS['kA']} s^-1, O2 {GAS['kM']} s^-1")
print(f"k(CF3+F) = {GAS['kr']:.1e}, k(CF3+O) = {GAS['ko']:.1e} cm^3/s")
print(f"losses: CF3 {GAS['nuC']}, F {GAS['nuF']}, O {GAS['nuO']} s^-1")
print(f"capture on vacant site: a(F) = {SURF['a']}, b(O) = {SURF['b']}")
print(f"removal per F impact: e(Si) = {SURF['e']:.1e}, c(O) = {SURF['c']:.1e}")
print(f"ion removal of oxygen J = {SURF['J']:.1e} cm^-2 s^-1")
print(f"silicon density = {silicon_density:.3e} cm^-3")
print(f"surface site density = {site_density:.3e} cm^-2")
print(f"mean speeds: F {vF:.3e}, O {vO:.3e} cm/s")
print(f"blocking constant K = {K:.3f}; J/c = {SURF['J']/SURF['c']:.2e} cm^-2 s^-1")
print("x(%)  n_F(cm^-3)  n_O(cm^-3)  O coverage(%)  rate(nm/min)")
for x in (0.0, 0.05, xR, 0.20, xF, 0.40, 0.60):
    c_, f_, o_ = radicals(x)
    ku = KU_of(x)
    print(f"{100*x:5.2f}  {f_:.3e}  {o_:.3e}  {100*ku/(1+ku):6.2f}"
          f"  {R_of(x)*to_nm_min:7.2f}")
print(f"F-density peak: x_F = {100*xF:.2f} % O2")
print(f"etch-rate peak: x_R = {100*xR:.2f} % O2")
print(f"gap x_F - x_R = {100*(xF-xR):.2f} percentage points")
print(f"at x_R: flux F = {GF:.3e}, O = {GO:.3e} cm^-2 s^-1")
print(f"at x_R: vacant {sites[0]:.3e}, fluorinated {sites[1]:.4f}, "
      f"oxidized {sites[2]:.4f}")
print(f"at x_R: O share of vacant-site captures = "
      f"{100*SURF['b']*GO/(SURF['b']*GO+SURF['a']*GF):.2f} %")
print(f"at x_R: fluorinated-site life = "
      f"{site_density/(SURF['e']*GF):.3f} s")
print(f"at x_R: oxidized-site life = "
      f"{site_density/(SURF['c']*GF+SURF['J']):.3f} s")
print(f"at x_R: d ln n_F/dx = {gain:.4f}, site penalty = {penalty:.4f}")
print(f"at x_F: d ln R/dx = {slope_R_at_F:.4f} per unit x")
print(f"at x_F: second derivative of ln n_F = {curvature:.3f}")
print(f"linear shift estimate, full b = {100*linear_shift:.2f} points")
print(f"b/1000: shift found {100*weak_shift:.5f}, "
      f"law {100*weak*linear_shift:.5f} points")
print(f"etch peak without O capture = {100*x_no_block:.2f} % O2")
print(f"etch peak with n_O frozen = {100*x_frozen:.2f} % O2")
print(f"b needed to remove initial rise = {b_critical:.2f}")
print(f"etch peak: b halved {100*x_half:.2f} %, doubled {100*x_double:.2f} %")
print(f"random parameter sets with interior F peak tested: {cases}")
print(f"carbon capture {CARBON['bC']}: etch peak {100*x_carbon:.2f} % O2")
print(f"ion silicon removal {ION['Jf']:.1e} cm^-2 s^-1: "
      f"etch peak {100*x_ion:.2f} % O2")
ion_rate = R_of(xR, s=ION) * to_nm_min
print(f"rate at x_R with that ion removal = {ion_rate:.2f} nm/min")
full = full_gas(xR)
print(f"larger gas model: pumping {pump} s^-1, COF2 {cof2_dissociation} s^-1")
print(f"silicon area/reactor volume = {area_per_volume} cm^-1")
print(f"at x_R: CF4 depletion {100*(1-full[3]/(N*(1-xR))):.2f} %, "
      f"O2 depletion {100*(1-full[4]/(N*xR)):.2f} %")
print(f"at x_R: silicon share of F loss, gas-phase recombination excluded = "
      f"{100*full[5]/(GAS['nuF']+full[5]):.2f} %")
print(f"larger gas model: F peak {100*xF_full:.2f} %, "
      f"etch peak {100*xR_full:.2f} %")
print(f"all added effects: F peak {100*xF_all:.2f} %, "
      f"etch peak {100*xR_all:.2f} %")
print("finished without a failed check")
```

Output:

```
pressure 0.5 Torr, gas temperature 300 K
total gas density N = 1.609e+16 cm^-3
dissociation: CF4 0.25 s^-1, O2 1.0 s^-1
k(CF3+F) = 1.0e-11, k(CF3+O) = 3.0e-11 cm^3/s
losses: CF3 20.0, F 10.0, O 10.0 s^-1
capture on vacant site: a(F) = 0.5, b(O) = 0.02
removal per F impact: e(Si) = 5.0e-04, c(O) = 1.0e-05
ion removal of oxygen J = 5.0e+13 cm^-2 s^-1
silicon density = 4.994e+22 cm^-3
surface site density = 6.781e+14 cm^-2
mean speeds: F 5.782e+04, O 6.301e+04 cm/s
blocking constant K = 1.998; J/c = 5.00e+18 cm^-2 s^-1
x(%)  n_F(cm^-3)  n_O(cm^-3)  O coverage(%)  rate(nm/min)
 0.00  2.739e+13  0.000e+00    0.00     2.38
 5.00  2.463e+14  3.884e+13   12.50    18.70
10.71  3.876e+14  1.514e+14   31.01    23.20
20.00  4.667e+14  4.106e+14   52.38    19.28
24.30  4.726e+14  5.459e+14   59.22    16.72
40.00  4.263e+14  1.074e+15   75.18     9.18
60.00  3.045e+14  1.779e+15   85.62     3.80
F-density peak: x_F = 24.30 % O2
etch-rate peak: x_R = 10.71 % O2
gap x_F - x_R = 13.58 percentage points
at x_R: flux F = 5.603e+18, O = 2.385e+18 cm^-2 s^-1
at x_R: vacant 6.893e-04, fluorinated 0.6893, oxidized 0.3101
at x_R: O share of vacant-site captures = 1.67 %
at x_R: fluorinated-site life = 0.242 s
at x_R: oxidized-site life = 6.395 s
at x_R: d ln n_F/dx = 4.2172, site penalty = 4.2172
at x_F: d ln R/dx = -3.4909 per unit x
at x_F: second derivative of ln n_F = -11.782
linear shift estimate, full b = -72.65 points
b/1000: shift found -0.07220, law -0.07265 points
etch peak without O capture = 24.30 % O2
etch peak with n_O frozen = 24.30 % O2
b needed to remove initial rise = 5.12
etch peak: b halved 13.49 %, doubled 8.19 %
random parameter sets with interior F peak tested: 40
carbon capture 0.1: etch peak 10.76 % O2
ion silicon removal 5.0e+14 cm^-2 s^-1: etch peak 9.41 % O2
rate at x_R with that ion removal = 25.90 nm/min
larger gas model: pumping 5.0 s^-1, COF2 0.25 s^-1
silicon area/reactor volume = 0.05 cm^-1
at x_R: CF4 depletion 2.51 %, O2 depletion 13.82 %
at x_R: silicon share of F loss, gas-phase recombination excluded = 9.49 %
larger gas model: F peak 26.31 %, etch peak 11.99 %
all added effects: F peak 26.46 %, etch peak 10.68 %
finished without a failed check
```
